\section*{Radiationless transition of a defect with rotated normal modes}

\subsection*{Problem}

A model point defect in a gate dielectric passes from an electronic state $i$ to a state $f$ without emitting light, and the released energy goes into vibrations. Two local modes take part, a torsion (mode 1) and a wagging motion (mode 2). In each state $\alpha=i,f$ the modes are harmonic:
\begin{equation}
H_\alpha=\sum_{j=1}^{2}\left(-\frac{\hbar^2}{2}\frac{\partial^2}{\partial Q_{\alpha j}^2}+\frac12\omega_{\alpha j}^2Q_{\alpha j}^2\right).
\end{equation}
The $Q_{\alpha j}$ are mass-weighted normal coordinates, and $\varepsilon_{\alpha j}=\hbar\omega_{\alpha j}$ are the vibrational quanta. Each $H_\alpha$ counts energy from the bottom of its own potential well. The bottom of well $i$ lies $\Delta E$ above that of well $f$.

The wells differ in position and in the direction of their principal axes:
\begin{equation}
Q_i=JQ_f+K,\qquad
J=\begin{pmatrix}\cos\theta&-\sin\theta\\ \sin\theta&\cos\theta\end{pmatrix}.
\label{eq:dusch}
\end{equation}
The vector $K$ locates the final minimum in the coordinates of the initial state. The matrix $J$, called the Duschinsky rotation, makes each final mode a mixture of the initial torsion and wagging.

Adopt these premises. The electronic coupling $V$ is independent of the coordinates and is treated in lowest order, by Fermi's golden rule. The vibrations in well $i$ are in thermal equilibrium at temperature $T$. The surrounding solid is represented by replacing the energy-conserving delta function with a normalised Gaussian of standard deviation $\sigma$.

All values in the table are assumed parameters, so the results belong to the model and to no particular material. The displacement is $K=\sqrt{m_0}\,(d_1,d_2)^T$.

\begin{center}
\begin{tabular}{lll}
\hline
Quantity & Symbol & Assumed value\\
\hline
Initial quanta & $\varepsilon_{i1},\ \varepsilon_{i2}$ & $30$ meV, $50$ meV\\
Final quanta & $\varepsilon_{f1},\ \varepsilon_{f2}$ & $25$ meV, $70$ meV\\
Effective mass & $m_0$ & $16$ amu\\
Displacements & $d_1,\ d_2$ & $0.5$ \AA, $0.2$ \AA\\
Rotation angle & $\theta$ & $20^\circ$\\
Energy gap & $\Delta E$ & $150$ meV\\
Coupling & $V$ & $1$ meV\\
Broadening & $\sigma$ & $30$ meV\\
\hline
\end{tabular}
\end{center}

\begin{enumerate}
\item[(a)] Express the transition rate through a thermal correlation function, and derive that function in closed form.
\item[(b)] Find the rate at $300$ K.
\item[(c)] Keeping $K$ fixed, compare the angles $+20^\circ$, $0$ and $-20^\circ$ at $200$, $300$ and $400$ K.
\item[(d)] Check the closed form against the mean and variance of the vibrational energy change.
\end{enumerate}

\subsection*{Solution (a): the closed correlation function}

\paragraph{From a sum over states to a trace.}
Let $|v\rangle$ and $|n\rangle$ be the eigenstates of $H_i$ and $H_f$, with energies $E_v$ and $E_n$, and put $\beta=1/k_BT$. The golden rule gives the rate
\begin{equation}
k=\frac{2\pi V^2}{\hbar}\sum_{v,n}\frac{e^{-\beta E_v}}{Z_i}\,|\langle n|v\rangle|^2\,G(\Delta E+E_v-E_n),
\label{eq:golden}
\end{equation}
where $Z_i=\prod_j[2\sinh(\beta\varepsilon_{ij}/2)]^{-1}$ is the partition function of the initial well. The Gaussian has the integral representation
\begin{equation}
G(E)=\frac{e^{-E^2/2\sigma^2}}{\sigma\sqrt{2\pi}}
=\frac{1}{2\pi}\int_{-\infty}^{\infty}e^{uE+\sigma^2u^2/2}\,dy,\qquad u=s+iy,
\label{eq:gauss}
\end{equation}
for any real $s$; the variable $u$ is an inverse energy. Inserting Eq.~\eqref{eq:gauss} into Eq.~\eqref{eq:golden} collects all vibrational information in the correlation function
\begin{equation}
C(u)=\frac{1}{Z_i}\sum_{v,n}|\langle n|v\rangle|^2e^{-uE_n}e^{-(\beta-u)E_v}
=\frac{1}{Z_i}\mathrm{Tr}\left[e^{-uH_f}e^{-(\beta-u)H_i}\right].
\label{eq:corr}
\end{equation}
In the strip $0<s<\beta$ both exponentials decay with energy and the squared overlaps are at most 1. The sum therefore converges absolutely and may be exchanged with the integral. Since $C(u^*)=C(u)^*$, the negative $y$ values supply the complex conjugate of the positive ones, and
\begin{equation}
k=\frac{2V^2}{\hbar}\,\mathcal{I},\qquad
\mathcal{I}=\mathrm{Re}\int_0^\infty\Psi(s+iy)\,dy,\qquad
\Psi(u)=C(u)\,e^{u\Delta E+\sigma^2u^2/2}.
\label{eq:rate}
\end{equation}

\paragraph{The oscillator kernels.}
Write $u_f=u$ and $u_i=\beta-u$, and define the complex times $\tau_\alpha=-i\hbar u_\alpha$. Each factor in the trace is then a propagator $e^{-iH_\alpha\tau_\alpha/\hbar}$. Real time $t$ lies on the edge of the strip, $u=it/\hbar$, where $\tau_f=t$ and $\tau_i=-t-i\hbar\beta$.

For one oscillator the propagator in the position representation is Mehler's kernel,
\begin{equation}
\langle x|e^{-iH\tau/\hbar}|x'\rangle=\sqrt{\frac{a}{2\pi i\hbar}}\,
\exp\left\{\frac{i}{\hbar}\left[\frac b2\,(x^2+x'^2)-a\,xx'\right]\right\},
\end{equation}
with
\begin{equation}
a=\frac{\omega}{\sin\omega\tau},\qquad b=\frac{\omega}{\tan\omega\tau}.
\end{equation}
For two modes the kernels multiply, and $a_\alpha$ and $b_\alpha$ become diagonal $2\times2$ matrices evaluated at $\tau_\alpha$.

Take the trace as an integral over two points $x$ and $x'$ in the final-state coordinates. By Eq.~\eqref{eq:dusch} the initial-state kernel is evaluated at $Jx+K$ and $Jx'+K$, and the Jacobian is $\det J=1$. Introduce
\begin{equation}
A=a_f+J^Ta_iJ,\qquad B=b_f+J^Tb_iJ,\qquad h=J^T(b_i-a_i)K.
\end{equation}
The two exponents add up to $i/\hbar$ times
\begin{equation}
\tfrac12x^TBx+\tfrac12x'^TBx'-x^TAx'+h^T(x+x')+K^T(b_i-a_i)K.
\end{equation}
With the four-component vector $z=(x,x')$ this is $\tfrac12z^TMz+F^Tz+K^T(b_i-a_i)K$, where
\begin{equation}
M=\begin{pmatrix}B&-A\\-A&B\end{pmatrix},\qquad F=\begin{pmatrix}h\\h\end{pmatrix}.
\end{equation}

\paragraph{The Gaussian integral.}
The imaginary part of $M$ is positive definite in the strip, as shown below. Completing the square then gives
\begin{equation}
\int d^4z\;e^{(i/\hbar)(z^TMz/2+F^Tz)}=\frac{(2\pi i\hbar)^2}{\sqrt{\det M}}\;e^{-(i/2\hbar)F^TM^{-1}F}.
\end{equation}
The four kernel prefactors contribute $\sqrt{\det a_i\det a_f}/(2\pi i\hbar)^2$. The powers of $2\pi i\hbar$ cancel, leaving the closed correlation function
\begin{equation}
C=\frac{1}{Z_i}\sqrt{\frac{\det a_i\det a_f}{\det M}}\;
\exp\left\{\frac{i}{\hbar}\left[K^T(b_i-a_i)K-\tfrac12F^TM^{-1}F\right]\right\}.
\label{eq:closed}
\end{equation}
Because $F$ is linear in $K$, the exponent is a quadratic form in $K$. The sign of the square root remains to be fixed.

\paragraph{A form for computation.}
The orthogonal change to the coordinates $(x\pm x')/\sqrt2$ splits $M$ into the blocks $B-A$ and $B+A$. Hence
\begin{equation}
\det M=\det(B-A)\det(B+A),\qquad \tfrac12F^TM^{-1}F=h^T(B-A)^{-1}h.
\end{equation}
For each mode of each state define, with its own $\varepsilon$ and $u_\alpha$,
\begin{equation}
p=\varepsilon\tanh\frac{\varepsilon u_\alpha}{2},\qquad
q=\varepsilon\coth\frac{\varepsilon u_\alpha}{2},\qquad
g=\frac{\sqrt{2\varepsilon}\;e^{-\varepsilon u_\alpha/2}}{\sqrt{1-e^{-2\varepsilon u_\alpha}}}.
\label{eq:pqg}
\end{equation}
The half-angle identities give $b-a=ip/\hbar$ and $b+a=iq/\hbar$, while $a=ig^2/\hbar$. Thus $B-A=iP/\hbar$ and $B+A=iR/\hbar$, with
\begin{equation}
P=p_f+J^Tp_iJ,\qquad R=q_f+J^Tq_iJ.
\end{equation}
In terms of the scaled displacement $\kappa=K/\hbar$, Eq.~\eqref{eq:closed} becomes
\begin{equation}
C(u)=\frac{g_{i1}\,g_{i2}\,g_{f1}\,g_{f2}}{Z_i\sqrt{\det P}\,\sqrt{\det R}}\;e^{-\Phi},\qquad
\Phi=\kappa^T\left(p_i-p_iJP^{-1}J^Tp_i\right)\kappa.
\label{eq:work}
\end{equation}
Multiplying out the $2\times2$ matrices gives
\begin{equation}
\det P=(p_{f1}+p_{i1})(p_{f2}+p_{i2})+\sin^2\theta\,(p_{f1}-p_{f2})(p_{i1}-p_{i2}),
\label{eq:det}
\end{equation}
and the same expression with $q$ in place of $p$ for $\det R$. The exponent is
\begin{equation}
\Phi=\frac{p_{f1}p_{f2}\left(p_{i1}\kappa_1^2+p_{i2}\kappa_2^2\right)+p_{i1}p_{i2}\left(p_{f1}\kappa_1'^2+p_{f2}\kappa_2'^2\right)}{\det P},
\label{eq:phi}
\end{equation}
where $\kappa'=J^T\kappa$ is the displacement resolved along the final-state axes.

\paragraph{The sign of the roots.}
The functions $\tanh$ and $\coth$ have a positive real part when their argument has one. In the strip, the symmetric matrices $P$ and $R$ therefore have positive definite real parts, which makes the imaginary part of $M$ positive definite.

It also places both eigenvalues of $P$ in the right half-plane, so their product $\det P$ cannot reach the negative real axis. The same holds for $\det R$, and $1-e^{-2\varepsilon u_\alpha}$ has a positive real part. The principal value of each separate root in Eqs.~\eqref{eq:pqg} and \eqref{eq:work} is thus continuous throughout the strip. For real $u$ these values are positive, as is the sum in Eq.~\eqref{eq:corr}, so they are the correct branches.

\subsection*{Solution (b): the rate at $300$ K}

With $\hbar^2/(\mathrm{amu}\,\text{\AA}^2)=4.18$ meV, the scaled displacements are
\begin{equation}
\kappa=(0.978,\ 0.391)\ \mathrm{meV}^{-1/2},\qquad
\kappa'=(1.05,\ 0.0331)\ \mathrm{meV}^{-1/2}.
\end{equation}
At this temperature $\beta=0.0387\ \mathrm{meV}^{-1}$ and $Z_i=0.362$. Choose the integration line in the middle of the strip, $s=\beta/2$. At its starting point $y=0$ we have $u_i=u_f=0.0193\ \mathrm{meV}^{-1}$, and Eq.~\eqref{eq:pqg} gives real values:

\begin{center}
\begin{tabular}{lccc}
\hline
State, mode & $p$ (meV) & $q$ (meV) & $g$ ($\mathrm{meV}^{1/2}$)\\
\hline
$i$, 1 & $8.47$ & $106$ & $6.99$\\
$i$, 2 & $22.5$ & $111$ & $6.67$\\
$f$, 1 & $5.93$ & $105$ & $7.05$\\
$f$, 2 & $41.3$ & $119$ & $6.22$\\
\hline
\end{tabular}
\end{center}

Equations~\eqref{eq:det} and \eqref{eq:phi} yield $\det P=975\ \mathrm{meV}^2$, $\det R=4.87 \times 10^{4}\ \mathrm{meV}^2$ and $\Phi=4.19$. The units in Eq.~\eqref{eq:work} cancel:
\begin{equation}
C(\beta/2)=\frac{2050\ \mathrm{meV}^2\times\exp(-4.19)}{0.362\times31.2\ \mathrm{meV}\times221\ \mathrm{meV}}=0.0125.
\end{equation}
The gap and broadening factor in Eq.~\eqref{eq:rate} is $21.5$, so the integrand starts at $\Psi(\beta/2)=0.268$.

Evaluating the same formulas at $u=\beta/2+iy$ and integrating numerically from $y=0$ to $6/\sigma$ gives
\begin{equation}
\mathcal{I}=0.00196\ \mathrm{meV}^{-1}.
\end{equation}
The omitted tail can be bounded. Equation~\eqref{eq:corr} implies $|C(s+iy)|\le C(s)$, hence $|\Psi(s+iy)|\le\Psi(s)\,e^{-\sigma^2y^2/2}$. Integrating this bound beyond $6/\sigma$ limits the tail to a fraction $1.1 \times 10^{-8}$ of $\mathcal{I}$. The rate is
\begin{equation}
k=\frac{2\,(1\ \mathrm{meV})^2\times0.00196\ \mathrm{meV}^{-1}}{6.58 \times 10^{-13}\ \mathrm{meV\,s}}=5.95 \times 10^{9}\ \mathrm{s}^{-1},
\end{equation}
which corresponds to a mean waiting time $1/k=168$ ps. Equation~\eqref{eq:gauss} requires the result to be independent of $s$, and the line $s=\beta/3$ gives the same value, $5.95 \times 10^{9}\ \mathrm{s}^{-1}$.

\subsection*{Solution (c): the effect of the rotation}

Two derived quantities help to compare the angles. The relaxation energy
\begin{equation}
\lambda_f=\tfrac12\left(\varepsilon_{f1}^2\kappa_1'^2+\varepsilon_{f2}^2\kappa_2'^2\right)
\end{equation}
is the height of the final potential above its own minimum, taken at the position of the initial minimum. The apparent activation energy is defined as the two-point Arrhenius slope between $T_1=200$ K and $T_3=400$ K,
\begin{equation}
E_a=\frac{\ln[k(T_3)/k(T_1)]}{1/k_BT_1-1/k_BT_3}.
\end{equation}
Repeating the integration for each angle and temperature gives:

\begin{center}
\begin{tabular}{lccc}
\hline
 & $\theta=+20^\circ$ & $\theta=0$ & $\theta=-20^\circ$\\
\hline
$\lambda_f$ (meV) & $349$ & $674$ & $1400$\\
$k$ at $200$ K ($\mathrm{s}^{-1}$) & $4.31 \times 10^{9}$ & $4.31 \times 10^{8}$ & $8.22 \times 10^{6}$\\
$k$ at $300$ K ($\mathrm{s}^{-1}$) & $5.95 \times 10^{9}$ & $9.82 \times 10^{8}$ & $4.80 \times 10^{7}$\\
$k$ at $400$ K ($\mathrm{s}^{-1}$) & $7.04 \times 10^{9}$ & $1.63 \times 10^{9}$ & $1.43 \times 10^{8}$\\
$E_a$ (meV) & $17.0$ & $45.8$ & $98.4$\\
\hline
\end{tabular}
\end{center}

At $300$ K the positive rotation raises the rate by a factor of $6.06$ relative to unrotated modes, and the negative rotation lowers it by a factor of $20.5$. Both determinants depend on the angle through $\sin^2\theta$, so the difference between the two signs comes from $\kappa'$ in Eq.~\eqref{eq:phi}.

For the positive angle the displacement lies nearly along the softer final mode. For the negative angle $\kappa'=(0.785,\ 0.702)\ \mathrm{meV}^{-1/2}$ has a larger component along the stiffer one, which raises $\lambda_f$. In all three cases $\lambda_f$ exceeds $\Delta E$, and a larger $\lambda_f$ goes with a lower rate and a higher $E_a$. The gap, the quanta and $K$ are the same in all three columns, so in this model they do not determine the Arrhenius slope without the angle.

\subsection*{Solution (d): mean and variance}

By Eq.~\eqref{eq:corr}, $C(u)$ is the average of $e^{-uX}$, where $X=E_n-E_v$ is the change of vibrational energy. As $u\to0^+$, therefore, $-d\ln C/du$ tends to the mean of $X$ and $d^2\ln C/du^2$ to its variance.

Both moments can be found without the kernels. Differentiating the trace at $u=0$, and using the fact that $H_i$ commutes with $e^{-\beta H_i}$, shows that they equal the thermal mean and variance of $H_f-H_i$. The kinetic energies cancel in this difference because $J$ is orthogonal. With $\xi=Q_i/\hbar$ and the diagonal matrices $\varepsilon_\alpha$,
\begin{equation}
H_f-H_i=\lambda_f-\kappa^TU\xi+\tfrac12\xi^TD\xi,\qquad
U=J\varepsilon_f^2J^T,\qquad D=U-\varepsilon_i^2.
\end{equation}
In thermal equilibrium $\xi$ is Gaussian, with zero mean and the diagonal covariance matrix $\Sigma_{jj}=\coth(\beta\varepsilon_{ij}/2)/(2\varepsilon_{ij})$. The Gaussian averages at $300$ K and $\theta=+20^\circ$ are
\begin{equation}
\langle X\rangle=\lambda_f+\tfrac12\mathrm{tr}(D\Sigma)=365.5\ \mathrm{meV},
\end{equation}
\begin{equation}
\mathrm{Var}\,X=\kappa^TU\Sigma U\kappa+\tfrac12\mathrm{tr}(D\Sigma D\Sigma)=1.32 \times 10^{4}\ \mathrm{meV}^2.
\end{equation}
Numerical differentiation of the logarithm of Eq.~\eqref{eq:work} gives $365.5$ meV and $1.32 \times 10^{4}\ \mathrm{meV}^2$, in agreement with these values.